# How Large Is the Vacuum Aharonov–Casher Phase of a Magnon?: a numerical check

```python
"""
Result under test: a neutral moment m crossing L in a static field E has
the vacuum Aharonov-Casher phase (m x E).L/(hbar c^2), about 2e-4 rad for
m = 2 Bohr magnetons, L = 1000 nm, E = 1 MV/cm, all perpendicular.
Symbols: k wavevector, q phase per length, D exchange stiffness,
B magnetic field, M magnetization, alpha Gilbert damping, v group velocity.
Magnon calculations use meV, nm and tesla. Garnet-like inputs are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, c, e, me = sc.hbar, sc.c, sc.e, sc.m_e
mu_b = sc.physical_constants["Bohr magneton"][0]
moment = 2 * mu_b
field = 1e8
length = 1e-6
length_nm = length * 1e9
phase = moment * field * length / (hbar * c**2)
rest_energy_ev = me * c**2 / e
potential_energy_ev = field * length
assert np.isclose(phase, potential_energy_ev / rest_energy_ev, rtol=1e-7)
assert 1.5e-4 < phase < 2.5e-4


def boosted_phase(m_vec, e_vec, direction, speed):
    """Phase from a numerical Lorentz boost of the field tensor."""
    beta = speed / c * direction
    gamma = 1 / np.sqrt(1 - beta @ beta)
    boost = np.eye(4)
    boost[0, 0] = gamma
    boost[0, 1:] = boost[1:, 0] = -gamma * beta
    boost[1:, 1:] += (gamma - 1) * np.outer(direction, direction)
    tensor = np.zeros((4, 4))
    tensor[1:, 0] = e_vec / c
    tensor[0, 1:] = -e_vec / c
    rest = boost @ tensor @ boost.T
    b_rest = -np.array([rest[2, 3], rest[3, 1], rest[1, 2]])
    return m_vec @ b_rest * length / (gamma * speed * hbar)


x_axis, y_axis, z_axis = np.eye(3)
for speed in (1e3, 1e6, 0.5 * c):
    value = boosted_phase(moment * y_axis, field * z_axis, x_axis, speed)
    assert np.isclose(value, phase, rtol=1e-7)
m_test = moment * np.array([0.3, 0.8, -0.4])
e_test = field * np.array([0.5, -0.2, 0.7])
n_test = np.array([2.0, -1.0, 2.0]) / 3
expected = np.cross(m_test, e_test) @ n_test * length / (hbar * c**2)
assert np.isclose(boosted_phase(m_test, e_test, n_test, 1e6),
                  expected, rtol=1e-7)

# Full spin-1/2 ring: check the plane-wave energy, including its sign.
sites, twist, exchange = 6, 0.31, 1.0
raise_one = np.array([[0, 1], [0, 0]], complex)
sz_one = np.diag([0.5, -0.5])


def site_operator(single, site):
    result = np.eye(1)
    for j in range(sites):
        result = np.kron(result, single if j == site else np.eye(2))
    return result


raises = [site_operator(raise_one, j) for j in range(sites)]
szs = [site_operator(sz_one, j) for j in range(sites)]
spin_h = np.zeros((2**sites, 2**sites), complex)
for j in range(sites):
    n = (j + 1) % sites
    transfer = np.exp(1j * twist) * raises[n].conj().T @ raises[j]
    spin_h -= exchange * (0.5 * (transfer + transfer.conj().T)
                          + szs[j] @ szs[n])
ground_energy = spin_h[0, 0].real
for number in range(sites):
    k_ring = 2 * np.pi * number / sites
    wave = np.zeros(2**sites, complex)
    for j in range(sites):
        wave[2**(sites - 1 - j)] = np.exp(1j * k_ring * j) / np.sqrt(sites)
    energy = ground_energy + exchange * (1 - np.cos(k_ring - twist))
    assert np.allclose(spin_h @ wave, energy * wave, atol=1e-12)

# Pauli spin-orbit dispersion: phase difference of the two electron spins.
alpha_so = e * hbar**2 * field / (4 * me**2 * c**2)
electron_energy = (hbar * 1e9)**2 / (2 * me)
electron_k = []
for spin in (1, -1):
    roots = np.roots([hbar**2 / (2 * me), -spin * alpha_so,
                      -electron_energy])
    electron_k.append(max(roots.real))
thomas_phase = (electron_k[0] - electron_k[1]) * length
assert np.isclose(thomas_phase, phase / 2, rtol=1e-5)

# Two-site Hubbard model: exchange transfers the difference of spin phases.
def annihilator(orbital):
    result = np.eye(1)
    for j in range(4):
        factor = (np.diag([1, -1]) if j < orbital
                  else raise_one if j == orbital else np.eye(2))
        result = np.kron(result, factor)
    return result


ann = [annihilator(j) for j in range(4)]
num = [a.conj().T @ a for a in ann]


def exchange_ratio(chi):
    h = 8.0 * (num[0] @ num[1] + num[2] @ num[3])
    for spin, sign in ((0, 1), (1, -1)):
        hop = np.exp(1j * sign * chi) * ann[2 + spin].conj().T @ ann[spin]
        h = h - hop - hop.conj().T
    # Occupations are ordered: site 1 up, down; site 2 up, down.
    sector = [0b1001, 0b0110, 0b1100, 0b0011]
    vector = np.linalg.eigh(h[np.ix_(sector, sector)])[1][:, 0]
    return vector[1] / vector[0]


chi_test = 0.23
transfer_angle = np.angle(exchange_ratio(chi_test) / exchange_ratio(0))
assert np.isclose(transfer_angle, 2 * chi_test, atol=1e-10)

# Rough garnet-like film and its magnon dispersion.
stiffness, bias, magnetization_t = 5.0, 0.10, 0.18
thickness, wavelength, damping = 20.0, 100.0, 1e-4
temperature = 300.0
moment_mev = moment / e * 1e3
hbar_mev = hbar / e * 1e3
k0 = 2 * np.pi / wavelength
q = phase / length_nm


def dipole_factor(k):
    kd = abs(k) * thickness
    return 1 + np.expm1(-kd) / kd


def magnon_energy(k, shift=0.0, db=0.0, mag=0.0, anis=0.0):
    w_m, w_a = moment_mev * mag, moment_mev * anis
    common = moment_mev * (bias + db) + w_m / 2 + w_a / 2
    forward = common + stiffness * (k - shift)**2
    backward = common + stiffness * (k + shift)**2
    pair = w_m * (0.5 - dipole_factor(k)) + w_a / 2
    matrix = np.array([[forward, pair], [-pair, -backward]])
    return max(np.linalg.eigvals(matrix).real)


def phase_change(direction=1, base_mag=0.0, **changes):
    target = magnon_energy(k0, mag=base_mag)
    settings = {"mag": base_mag, **changes}
    root = brentq(lambda k: magnon_energy(direction * k, **settings)
                  - target, 0.7 * k0, 1.3 * k0, xtol=1e-16, rtol=1e-15)
    return (root - k0) * length_nm


energy0 = magnon_energy(k0)
omega = energy0 / hbar_mev
velocity = 2 * stiffness * k0 / hbar_mev * 1e-9
assert np.isclose(phase_change(shift=q), phase, rtol=1e-6)
assert np.isclose(phase_change(shift=-q), -phase, rtol=1e-6)
equivalent_b = velocity * field / c**2
assert np.isclose(phase_change(db=-equivalent_b), phase, rtol=1e-4)
drift = 20 * equivalent_b
forward_phase = phase_change(shift=q, db=drift)
backward_phase = phase_change(direction=-1, shift=q, db=drift)
assert np.isclose((forward_phase - backward_phase) / 2, phase, rtol=1e-6)
assert abs(forward_phase + backward_phase) > 10 * phase

# Dipolar film: compare the root shift with the velocity-ratio law.
def film_energy(k):
    exchange_part = moment_mev * bias + stiffness * k**2
    w_m, p = moment_mev * magnetization_t, dipole_factor(k)
    return np.sqrt((exchange_part + w_m * p)
                   * (exchange_part + w_m * (1 - p)))


dk = 1e-5 * k0
film_velocity = (film_energy(k0 + dk) - film_energy(k0 - dk)) \
    / (2 * dk * hbar_mev) * 1e-9
film_phase = phase_change(base_mag=magnetization_t, shift=q)
assert np.isclose(film_phase, phase * velocity / film_velocity, rtol=1e-4)
assert np.isclose(film_energy(k0),
                  magnon_energy(k0, mag=magnetization_t), rtol=1e-12)

# Damping length from the complex wavevector.
complex_k = np.sqrt((energy0 * (1 + 1j * damping)
                     - moment_mev * bias) / stiffness)
decay_um = 1e-3 / complex_k.imag
assert np.isclose(decay_um, velocity / (damping * omega) * 1e6, rtol=1e-5)
pi_length_mm = np.pi / phase * length * 1e3
pi_field_mv_cm = np.pi / phase * field / 1e8
loss_exponent = pi_length_mm * 1e3 / decay_um

# Competing material changes, at fixed frequency in the dipolar film.
anis_coefficient_fj = 1.0
m_si = magnetization_t / sc.mu_0
anis_field = 2 * anis_coefficient_fj * 1e-15 * field \
    / (m_si * thickness * 1e-9)
anis_phase = phase_change(base_mag=magnetization_t, anis=anis_field)
assert abs(anis_phase) > phase
mag_loss_percent = 0.2
warm_mag = magnetization_t * (1 - mag_loss_percent / 100 * 0.01)
thermal_phase_per_k = phase_change(base_mag=magnetization_t,
                                   mag=warm_mag) / 0.01
mimic_mk = phase / abs(thermal_phase_per_k) * 1e3
occupation = 1 / np.expm1(energy0 * 1e-3 * e / (sc.k * temperature))

# Triangular-barrier tunnelling exponent, checked by quadrature.
barrier_ev, breakdown_mv_cm = 2.0, 5.0
barrier_width = barrier_ev / field
wkb = quad(lambda u: 2 * np.sqrt(2 * me * barrier_ev * e * (1 - u))
           * barrier_width / hbar, 0, 1)[0]
wkb_formula = 4 * np.sqrt(2 * me) * (barrier_ev * e)**1.5 \
    / (3 * hbar * e * field)
assert np.isclose(wkb, wkb_formula, rtol=1e-7)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Magnon moment", moment / mu_b, "Bohr magnetons")
show("Electric field", field / 1e8, "MV/cm")
show("Path length", length_nm, "nm")
show("Potential energy e E L", potential_energy_ev, "eV")
show("Electron rest energy", rest_energy_ev, "eV")
show("Vacuum Aharonov-Casher phase", phase, "rad")
show("Same phase in degrees", np.degrees(phase), "deg")
show("Bare-electron exchange phase (Thomas half)", thomas_phase, "rad")
show("Length for phase pi", pi_length_mm, "mm")
show("Field for phase pi over path", pi_field_mv_cm, "MV/cm")
show("Spin-orbit scale for phase pi", potential_energy_ev / np.pi, "eV")
print("Rough garnet-like film inputs:")
show("Exchange stiffness", stiffness, "meV nm^2")
show("Bias field", bias, "T")
show("Magnetization times mu0", magnetization_t, "T")
show("Film thickness", thickness, "nm")
show("Magnon wavelength", wavelength, "nm")
show("Gilbert damping", damping)
show("Temperature", temperature, "K")
print("Magnon and neglected effects:")
show("Wavevector", k0, "1/nm")
show("Ordinary propagation phase", k0 * length_nm, "rad")
show("Energy without dipolar forces", energy0, "meV")
show("Frequency without dipolar forces", omega / (2 * np.pi * 1e9), "GHz")
show("Energy with dipolar forces", film_energy(k0), "meV")
show("Exchange group velocity", velocity, "m/s")
show("Dipolar-film group velocity", film_velocity, "m/s")
show("Phase with dipolar forces", film_phase, "rad")
show("Equivalent magnetic-field drift", equivalent_b * 1e6, "uT")
show("Amplitude decay length without dipolar forces", decay_um, "um")
show("Amplitude loss exponent over pi length, no dipolar forces", loss_exponent)
show("Thermal magnon occupation without dipolar forces", occupation)
show("Rough anisotropy coefficient", anis_coefficient_fj, "fJ/(V m)")
show("Electric anisotropy field", anis_field * 1e6, "uT")
show("Electric anisotropy phase", anis_phase, "rad")
show("Anisotropy/AC phase magnitude ratio", abs(anis_phase) / phase)
show("Rough magnetization loss", mag_loss_percent, "percent/K")
show("Thermal phase drift at fixed stiffness", thermal_phase_per_k, "rad/K")
show("Temperature drift matching AC phase at fixed stiffness", mimic_mk, "mK")
show("Rough breakdown field", breakdown_mv_cm, "MV/cm")
show("Applied/breakdown field ratio", field / 1e8 / breakdown_mv_cm)
show("Voltage across film", field * thickness * 1e-9, "V")
show("Rough tunnelling barrier", barrier_ev, "eV")
show("Tunnelling exponent", wkb)
show("Tunnelling probability factor", np.exp(-wkb))
print("PASS")
```

Output:

```
Magnon moment: 2 Bohr magnetons
Electric field: 1 MV/cm
Path length: 1000 nm
Potential energy e E L: 100 eV
Electron rest energy: 5.11e+05 eV
Vacuum Aharonov-Casher phase: 0.0001957 rad
Same phase in degrees: 0.01121 deg
Bare-electron exchange phase (Thomas half): 9.785e-05 rad
Length for phase pi: 16.05 mm
Field for phase pi over path: 1.605e+04 MV/cm
Spin-orbit scale for phase pi: 31.83 eV
Rough garnet-like film inputs:
Exchange stiffness: 5 meV nm^2
Bias field: 0.1 T
Magnetization times mu0: 0.18 T
Film thickness: 20 nm
Magnon wavelength: 100 nm
Gilbert damping: 0.0001
Temperature: 300 K
Magnon and neglected effects:
Wavevector: 0.06283 1/nm
Ordinary propagation phase: 62.83 rad
Energy without dipolar forces: 0.03132 meV
Frequency without dipolar forces: 7.572 GHz
Energy with dipolar forces: 0.04171 meV
Exchange group velocity: 954.6 m/s
Dipolar-film group velocity: 960.1 m/s
Phase with dipolar forces: 0.0001946 rad
Equivalent magnetic-field drift: 1.062 uT
Amplitude decay length without dipolar forces: 200.6 um
Amplitude loss exponent over pi length, no dipolar forces: 80.01
Thermal magnon occupation without dipolar forces: 825
Rough anisotropy coefficient: 1 fJ/(V m)
Electric anisotropy field: 69.81 uT
Electric anisotropy phase: -0.006177 rad
Anisotropy/AC phase magnitude ratio: 31.56
Rough magnetization loss: 0.2 percent/K
Thermal phase drift at fixed stiffness: 0.03284 rad/K
Temperature drift matching AC phase at fixed stiffness: 5.96 mK
Rough breakdown field: 5 MV/cm
Applied/breakdown field ratio: 0.2
Voltage across film: 2 V
Rough tunnelling barrier: 2 eV
Tunnelling exponent: 193.2
Tunnelling probability factor: 1.234e-84
PASS
```
